# Relativistic Bond-Length Change from the Slope of the First-Order Energy: a numerical check

```python
# Result under test: the leading relativistic change of a bond length is
#     dR = - lam * E1'(R0) / k ,   k = E0''(R0),   lam = 1/c^2 (atomic units),
# where E0(R) is the nonrelativistic energy, R0 its minimum, and
# E1(R) = <Psi0(R)| H1(R) |Psi0(R)> uses nonrelativistic orbitals only.
# H1 is the first-order part of the spin-free one-electron X2C Hamiltonian.
# "strength" s multiplies lam: s = 0 nonrelativistic, s = 1 physical.
# Molecule: NaCl, restricted Hartree-Fock, uncontracted def2-SVP basis.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, solve
from scipy.optimize import newton
from pyscf import gto, scf, mp, dft

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
LAM = const.fine_structure**2
AMU = const.atomic_mass / const.m_e
SLOPE = HARTREE / BOHR


def show(label, value, unit, fmt=".6f"):
    print(f"{label}: {value:{fmt}} {unit}")


# ---- operator identity: X2C first order = mass-velocity + Darwin ----
x = sp.symbols("x")
pot, fun = sp.Function("V")(x), sp.Function("f")(x)


def kin(g):
    return -sp.diff(g, x, 2) / 2


x2c_form = (-sp.diff(pot * sp.diff(fun, x), x) / 4
            - (kin(kin(fun) + pot * fun) + kin(kin(fun)) + pot * kin(fun)) / 4)
pauli_form = -kin(kin(fun)) / 2 + sp.diff(pot, x, 2) * fun / 8
assert sp.simplify(sp.expand((x2c_form - pauli_form).doit())) == 0


# ---- one-dimensional electron on a fixed grid: two accounts of E1' ----
def sinc_kinetic(n, dx, mass=1.0):
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    t = np.where(d == 0, np.pi**2 / 6, (-1.0) ** np.abs(d) / safe**2)
    return t / (mass * dx**2)


grid = np.arange(-13.0, 17.0, 0.2)
t_grid = sinc_kinetic(len(grid), 0.2)


def toy_operators(distance):
    v, v2 = 0.0, 0.0
    for charge, place in ((1.0, 0.0), (2.0, distance)):
        y = grid - place
        u = 1 + y**2
        v = v - charge / np.sqrt(u)
        v2 = v2 + charge * (1 - 2 * y**2) / u**2.5
    return t_grid + np.diag(v), -t_grid @ t_grid / 2 + np.diag(v2 / 8)


def ground(h):
    return eigh(h, subset_by_index=[0, 0])[1][:, 0]


def mean(op, psi):
    return psi @ op @ psi


toy_r, dr, dmu = 2.0, 1e-3, 1e-5
h0_mid, h1_mid = toy_operators(toy_r)
h0_up, h1_up = toy_operators(toy_r + dr)
h0_dn, h1_dn = toy_operators(toy_r - dr)
psi_mid, psi_up, psi_dn = ground(h0_mid), ground(h0_up), ground(h0_dn)
toy_total = (mean(h1_up, psi_up) - mean(h1_dn, psi_dn)) / (2 * dr)
toy_explicit = mean((h1_up - h1_dn) / (2 * dr), psi_mid)
toy_geometry = (mean(h1_mid, psi_up) - mean(h1_mid, psi_dn)) / (2 * dr)
force_op = (h0_up - h0_dn) / (2 * dr)
toy_relaxed = (mean(force_op, ground(h0_mid + dmu * h1_mid))
               - mean(force_op, ground(h0_mid - dmu * h1_mid))) / (2 * dmu)
assert abs(toy_explicit + toy_geometry - toy_total) < 1e-5
assert abs(toy_geometry - toy_relaxed) < 1e-5
assert abs(toy_geometry) > 1e-3


# ---- molecular machinery ----
def primitives(symbol, enlarged=False):
    found = set()
    for shell in gto.basis.load("def2-svp", symbol):
        for row in shell[1:]:
            found.add((shell[0], float(row[0])))
    if enlarged:
        s_exp = [e for l, e in found if l == 0]
        p_exp = [e for l, e in found if l == 1]
        d_exp = [e for l, e in found if l == 2] or [0.05]
        found |= {(0, 5 * max(s_exp)), (1, 4 * max(p_exp)),
                  (1, min(p_exp) / 3), (2, 3 * max(d_exp))}
    return [[l, [e, 1.0]] for l, e in sorted(found)]


def molecule(distance, enlarged=False):
    basis = {a: primitives(a, enlarged) for a in ("Na", "Cl")}
    return gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, distance)]],
                 unit="Bohr", basis=basis, verbose=0)


def one_electron(mol):
    return [mol.intor(name) for name in
            ("int1e_ovlp", "int1e_kin", "int1e_nuc", "int1e_pnucp")]


def matrix_power(m, power):
    e, u = eigh(m)
    return (u * e**power) @ u.T


def x2c_hamiltonian(s, t, v, w, lam):
    n = len(s)
    zero = np.zeros_like(s)
    dirac = np.block([[v, t], [t, lam / 4 * w - t]])
    metric = np.block([[s, zero], [zero, lam / 2 * t]])
    vec = eigh(dirac, metric)[1]
    ratio = solve(vec[:n, n:].T, vec[n:, n:].T).T
    tx = t @ ratio
    s_tilde = s + lam / 2 * ratio.T @ tx
    h = v + tx + tx.T - ratio.T @ tx + lam / 4 * ratio.T @ w @ ratio
    root, inv_root = matrix_power(s, 0.5), matrix_power(s, -0.5)
    renorm = inv_root @ matrix_power(inv_root @ s_tilde @ inv_root, -0.5) @ root
    h = renorm.T @ h @ renorm
    return (h + h.T) / 2


def first_order_parts(s, t, v, w):
    st = solve(s, t)
    mass_velocity = -t @ st / 2
    cross = v @ st
    return mass_velocity, w / 4 - (cross + cross.T) / 4


def run_scf(mol, eri, h, guess):
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: h
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


# ---- curves of NaCl at several strengths of relativity ----
heavy = (79 / 17) ** 2
strengths = [0.0, 0.25, 0.5, 1.0, heavy]
step, centre = 0.07 / BOHR, 2.39 / BOHR
offsets = step * np.arange(-2, 3)
energy = {s: [] for s in strengths}
unrelaxed = {s: [] for s in strengths}
corr = {s: [] for s in strengths[:4]}
mv_energy, darwin_energy, mols, densities = [], [], [], []
relax_weak = {}
guess = None
for index, offset in enumerate(offsets):
    mol = molecule(centre + offset)
    ints = one_electron(mol)
    eri = mol.intor("int2e", aosym="s8")
    h_nr = ints[1] + ints[2]
    mv, dar = first_order_parts(*ints)
    for s in strengths:
        h = h_nr if s == 0 else x2c_hamiltonian(*ints, s * LAM)
        mf = run_scf(mol, eri, h, guess)
        if s == 0:
            guess = dm0 = np.asarray(mf.make_rdm1())
            e_nr = mf.e_tot
        energy[s].append(mf.e_tot)
        unrelaxed[s].append(e_nr + np.sum(dm0 * (h - h_nr)))
        if s in corr:
            pt = mp.MP2(mf, frozen=6)
            corr[s].append(pt.kernel()[0])
            if s == 0 and index == 2:
                dm_mp2 = np.asarray(pt.make_rdm1(ao_repr=True))
                mp2_unrelaxed = LAM * np.sum((dm_mp2 - dm0) * (mv + dar))
        if s == 1.0 and index == 2:
            library = scf.RHF(mol).sfx2c1e().get_hcore()
            own_levels = eigh(h, ints[0], eigvals_only=True)[:14]
            lib_levels = eigh(library, ints[0], eigvals_only=True)[:14]
            assert np.max(np.abs(own_levels - lib_levels)) < 1e-5
    if index == 2:
        # weak relativity, where the expansion parameter is small
        tightest = LAM / 2 * eigh(ints[1], ints[0], eigvals_only=True)[-1]
        for s in (0.01, 0.02):
            h = x2c_hamiltonian(*ints, s * LAM)
            mf = run_scf(mol, eri, h, dm0)
            relax_weak[s] = e_nr + np.sum(dm0 * (h - h_nr)) - mf.e_tot
    mv_energy.append(LAM * np.sum(dm0 * mv))
    darwin_energy.append(LAM * np.sum(dm0 * dar))
    mols.append(mol)
    densities.append(dm0)
energy = {s: np.array(e) for s, e in energy.items()}
unrelaxed = {s: np.array(e) for s, e in unrelaxed.items()}
corr = {s: np.array(e) for s, e in corr.items()}
mv_energy, darwin_energy = np.array(mv_energy), np.array(darwin_energy)
e1 = mv_energy + darwin_energy


def curve(values):
    return np.poly1d(np.polyfit(offsets, values - values[2], 4))


def minimum(values):
    p = curve(values)
    place = newton(p.deriv(), 0.0, fprime=p.deriv(2), tol=1e-13)
    assert abs(place) <= 2 * step and p.deriv(2)(place) > 0
    return place


# ---- first-order prediction against relaxed minima ----
x0 = minimum(energy[0.0])
p0, p1 = curve(energy[0.0]), curve(e1)
k = p0.deriv(2)(x0)
slope = p1.deriv()(x0)
r1 = -slope / k
shift = {s: minimum(energy[s]) - x0 for s in strengths[1:]}
shift_unrelaxed = minimum(unrelaxed[1.0]) - x0
r1_direct = 2 * shift[0.25] / 0.25 - shift[0.5] / 0.5
assert abs(r1_direct - r1) < 0.01 * abs(r1) + 1e-7

# energy derivative from relaxed orbitals equals the unrelaxed expectation value
e1_direct = (2 * (energy[0.25] - energy[0.0]) / 0.25
             - (energy[0.5] - energy[0.0]) / 0.5)
assert np.all(np.abs(e1_direct - e1) < 1e-3 * np.abs(e1))

# in a finite basis the relaxation energy starts as the square of the strength;
# with point nuclei and a complete basis it starts as the power 3/2
relax = {s: (unrelaxed[s] - energy[s])[2] for s in strengths[1:]}
relax_ratio = relax[0.5] / relax[0.25]
weak_ratio = relax_weak[0.02] / relax_weak[0.01]
assert relax[0.25] > 0 and relax_weak[0.01] > 0
assert abs(weak_ratio - 4) < 0.3

# second-order coefficient of the bond length
q = {s: (energy[s] - energy[0.0] - s * e1) / s**2 for s in (0.25, 0.5)}
p2 = curve(2 * q[0.25] - q[0.5])
r2 = -(p2.deriv()(x0) + p1.deriv(2)(x0) * r1
       + p0.deriv(3)(x0) * r1**2 / 2) / k
d = {s: (shift[s] - s * r1) / s**2 for s in (0.25, 0.5)}
r2_direct = 2 * d[0.25] - d[0.5]
assert abs(r2_direct - r2) < 0.1 * abs(r2) + 1e-7

# ---- sizes of what is neglected ----
mp2_x0 = minimum(energy[0.0] + corr[0.0])
mp2_shift = minimum(energy[1.0] + corr[1.0]) - mp2_x0
c_mid = {s: corr[s][2] for s in corr}
mp2_coarse = (c_mid[0.25] - c_mid[0.0]) / 0.25
mp2_total = 2 * mp2_coarse - (c_mid[0.5] - c_mid[0.0]) / 0.5
assert abs(mp2_unrelaxed - mp2_total) > 2 * abs(mp2_total - mp2_coarse)


def contact_energy(mol, dm, level):
    # two-electron Darwin term of a closed-shell determinant
    grids = dft.gen_grid.Grids(mol)
    grids.level = level
    grids.build()
    ao = dft.numint.eval_ao(mol, grids.coords)
    rho = np.sum((ao @ dm) * ao, axis=1)
    assert abs(grids.weights @ rho - 28) < 1e-3
    return -np.pi * LAM / 4 * (grids.weights @ rho**2)


contact_slope = {}
for level in (3, 4):
    ends = [contact_energy(mols[i], densities[i], level) for i in (1, 3)]
    contact_slope[level] = (ends[1] - ends[0]) / (2 * step)
assert abs(contact_slope[4] - contact_slope[3]) < 0.05 * abs(slope)
contact_shift = -contact_slope[4] / k


def three_point_shift(e_nr, e_rel):
    bend = (e_nr[0] - 2 * e_nr[1] + e_nr[2]) / step**2
    return -(e_rel[2] - e_rel[0]) / (2 * step) / bend


big_nr, big_rel, guess = [], [], None
for offset in offsets[1:4]:
    mol = molecule(centre + offset, enlarged=True)
    ints = one_electron(mol)
    mf = run_scf(mol, mol.intor("int2e", aosym="s8"), ints[1] + ints[2], guess)
    guess = np.asarray(mf.make_rdm1())
    big_nr.append(mf.e_tot)
    big_rel.append(LAM * np.sum(guess * sum(first_order_parts(*ints))))
basis_change = (three_point_shift(big_nr, big_rel)
                - three_point_shift(energy[0.0][1:4], e1[1:4]))

masses = mols[2].atom_mass_list(isotope_avg=True) * AMU
reduced = masses[0] * masses[1] / masses.sum()
vib_x = np.linspace(-0.6, 0.6, 161)
vib_h = sinc_kinetic(161, vib_x[1] - vib_x[0], reduced) + np.diag(p0(x0 + vib_x))
zero_point_stretch = ground(vib_h) ** 2 @ vib_x

# ---- printed numbers ----
print("NaCl, restricted Hartree-Fock, uncontracted def2-SVP")
show("number of basis functions", mols[2].nao, "(none)", "d")
show("lam = 1/c^2", LAM, "atomic units", ".6e")
show("spacing of the five bond lengths", step * BOHR, "angstrom", ".3f")
show("nonrelativistic bond length R0", (centre + x0) * BOHR, "angstrom", ".5f")
show("force constant k", k * HARTREE / BOHR**2, "eV/angstrom^2", ".4f")
show("force constant k", k, "hartree/bohr^2", ".6f")
show("first-order energy at 2.39 angstrom", e1[2] * HARTREE, "eV", ".4f")
show("same from relaxed energies", e1_direct[2] * HARTREE, "eV", ".4f")
show("slope of first-order energy at R0", slope * SLOPE, "eV/angstrom", ".6f")
show("  mass-velocity part", curve(mv_energy).deriv()(x0) * SLOPE,
     "eV/angstrom", ".6f")
show("  Darwin part", curve(darwin_energy).deriv()(x0) * SLOPE,
     "eV/angstrom", ".6f")
show("predicted shift -slope/k", r1 * BOHR, "angstrom", ".7f")
show("predicted shift -slope/k", r1, "bohr", ".7f")
show("limit of relaxed shift/strength", r1_direct * BOHR, "angstrom", ".7f")
for s in (0.25, 0.5, 1.0):
    show(f"relaxed X2C shift at strength {s}", shift[s] * BOHR, "angstrom", ".7f")
show("unrelaxed X2C shift at strength 1", shift_unrelaxed * BOHR,
     "angstrom", ".7f")
show("second-order shift, formula", r2 * BOHR, "angstrom", ".3e")
show("second-order shift, from minima", r2_direct * BOHR, "angstrom", ".3e")
show("largest lam*t/2 in the basis at strength 1", tightest, "(none)", ".3f")
for s in (0.01, 0.02):
    show(f"relaxation energy at strength {s}", relax_weak[s] * HARTREE,
         "eV", ".4e")
show("ratio of relaxation energies, 0.02 to 0.01", weak_ratio, "(none)", ".3f")
for s in (0.25, 0.5, 1.0):
    show(f"relaxation energy at strength {s}", relax[s] * HARTREE, "eV", ".5f")
show("ratio of relaxation energies, 0.5 to 0.25", relax_ratio, "(none)", ".3f")
print("Stress test: chlorine nucleus given the Z/c of gold")
show("strength (79/17)^2", heavy, "(none)", ".3f")
show("linear prediction", heavy * r1 * BOHR, "angstrom", ".5f")
show("relaxed X2C shift", shift[heavy] * BOHR, "angstrom", ".5f")
print("Sizes of neglected effects in NaCl")
show("MP2 bond length", (centre + mp2_x0) * BOHR, "angstrom", ".5f")
show("MP2 relativistic shift at strength 1", mp2_shift * BOHR, "angstrom", ".7f")
show("change of shift in larger basis", basis_change * BOHR, "angstrom", ".7f")
show("shift from two-electron Darwin term", contact_shift * BOHR,
     "angstrom", ".7f")
show("zero-point mean stretch", zero_point_stretch * BOHR, "angstrom", ".5f")
print("MP2 correlation part of the first-order energy at 2.39 angstrom")
show("  total derivative", mp2_total * HARTREE, "eV", ".5f")
show("  unrelaxed density only", mp2_unrelaxed * HARTREE, "eV", ".5f")
print("One-dimensional electron: parts of lam*E1'")
show("  total slope", LAM * toy_total * SLOPE, "eV/angstrom", ".5e")
show("  explicit operator part", LAM * toy_explicit * SLOPE, "eV/angstrom", ".5e")
show("  response to geometry", LAM * toy_geometry * SLOPE, "eV/angstrom", ".5e")
show("  force of relativistic response", LAM * toy_relaxed * SLOPE,
     "eV/angstrom", ".5e")
print("finished without a failed check")
```

Printed output:

```
NaCl, restricted Hartree-Fock, uncontracted def2-SVP
number of basis functions: 69 (none)
lam = 1/c^2: 5.325135e-05 atomic units
spacing of the five bond lengths: 0.070 angstrom
nonrelativistic bond length R0: 2.36010 angstrom
force constant k: 7.5263 eV/angstrom^2
force constant k: 0.077452 hartree/bohr^2
first-order energy at 2.39 angstrom: -43.1543 eV
same from relaxed energies: -43.1544 eV
slope of first-order energy at R0: 0.012178 eV/angstrom
  mass-velocity part: 0.019519 eV/angstrom
  Darwin part: -0.007341 eV/angstrom
predicted shift -slope/k: -0.0016180 angstrom
predicted shift -slope/k: -0.0030576 bohr
limit of relaxed shift/strength: -0.0016180 angstrom
relaxed X2C shift at strength 0.25: -0.0004044 angstrom
relaxed X2C shift at strength 0.5: -0.0008086 angstrom
relaxed X2C shift at strength 1.0: -0.0016164 angstrom
unrelaxed X2C shift at strength 1: -0.0015980 angstrom
second-order shift, formula: 1.650e-06 angstrom
second-order shift, from minima: 1.650e-06 angstrom
largest lam*t/2 in the basis at strength 1: 0.575 (none)
relaxation energy at strength 0.01: 7.5860e-04 eV
relaxation energy at strength 0.02: 3.0009e-03 eV
ratio of relaxation energies, 0.02 to 0.01: 3.956 (none)
relaxation energy at strength 0.25: 0.38230 eV
relaxation energy at strength 0.5: 1.31126 eV
relaxation energy at strength 1.0: 4.25614 eV
ratio of relaxation energies, 0.5 to 0.25: 3.430 (none)
Stress test: chlorine nucleus given the Z/c of gold
strength (79/17)^2: 21.595 (none)
linear prediction: -0.03494 angstrom
relaxed X2C shift: -0.03366 angstrom
Sizes of neglected effects in NaCl
MP2 bond length: 2.35016 angstrom
MP2 relativistic shift at strength 1: -0.0015727 angstrom
change of shift in larger basis: 0.0001076 angstrom
shift from two-electron Darwin term: -0.0000676 angstrom
zero-point mean stretch: 0.00624 angstrom
MP2 correlation part of the first-order energy at 2.39 angstrom
  total derivative: -0.01675 eV
  unrelaxed density only: -0.00517 eV
One-dimensional electron: parts of lam*E1'
  total slope: -1.26692e-05 eV/angstrom
  explicit operator part: -1.21779e-04 eV/angstrom
  response to geometry: 1.09110e-04 eV/angstrom
  force of relativistic response: 1.09110e-04 eV/angstrom
finished without a failed check
```
